\section*{Pair-matched quasirandom alloy cells and their long-wavelength disorder spectrum}

\section{A cell that scatters no electrons}

A special quasirandom structure (SQS) is a small periodic cell whose pair correlations are annealed towards those of a random alloy. Suppose such a cell, 3.5 nm wide, is used to compute alloy scattering in a channel with a single light conduction valley, such as InGaAs. The first-order rate for thermal electrons comes out as zero, however well the near-neighbour correlations were matched. A larger cell gives a finite rate once incident directions are averaged, but this rate may differ strongly from one equally well matched cell to the next.

The small cell has no nonzero wave vector short enough to scatter a thermal electron elastically. The larger cell has a few, but matching the near correlations fixes only broad averages of the disorder spectrum and leaves these individual long-wavelength components largely free. An eight-site ring already shows this freedom.

\section{Eight sites by hand}

Let $s_i=+1$ or $-1$ mark the two species on $N$ periodic sites, and define
\begin{equation}
\Pi(r)=\frac1N\sum_i s_is_{i+r},\qquad
S(k)=\frac1N\Big|\sum_i s_ie^{ikR_i}\Big|^2 .
\end{equation}
In the binomial ensemble each site is chosen independently with equal probabilities. The mean of $s_is_j$ is then 1 for $i=j$ and 0 otherwise, so the mean of $S(k)$ is 1 for every $k$, including $k=0$.

Start from the ring $++++----$, with sites numbered 0 to 7. It has six like and two unlike bonds, so its nearest-neighbour pair sum is $P=6-2=4$. Exchange the plus on site 3 with the minus on site 6. The neighbours of site 3 sum to 0, those of site 6 to $-2$. Reversing a spin $s$ whose neighbours sum to $h$ changes $P$ by $-2sh$. The two reversals therefore contribute $0$ and $-4$, and $P$ becomes zero. The result is
\[
\text{ring B: }+++---+-.
\]
A second ring with $P=0$ is
\[
\text{ring A: }++--++--.
\]
Direct multiplication gives, for $r=0,\ldots,4$,
\[
\Pi_A=(1,0,-1,0,1),\qquad \Pi_B=(1,0,0,-\tfrac12,0).
\]
Since $\Pi(8-r)=\Pi(r)$, the separations 1, 2 and 3 count twice in the Fourier sum, and 4 counts once:
\begin{align}
S_A(k)&=1-2\cos2k+\cos4k,\\
S_B(k)&=1-\cos3k .
\end{align}
At the smallest nonzero wave vector, $k=\pi/4$, these give $S_A=1-0-1=0$ and $S_B=1+1/\sqrt2=1.71$. Both rings match the nearest-neighbour correlation, yet one has no disorder at the longest wavelength and the other has more than the binomial mean. At $k=0$ both vanish, because each ring has four atoms of each kind.

Something does agree. For two adjacent sites the mean of $(s_i+s_{i+1})^2$ is $2+2\Pi(1)=2$ in both rings, which is the binomial mean. Matching has fixed the local composition variance.

\section{Annealing an fcc cell}

Take a cubic cell of edge $L=na$ with $N=4n^3$ fcc sites and equal numbers of both species. The first four shells contain $z_s=12,6,24,12$ neighbours. Let $P_s$ be the sum of $s_is_j$ over all pairs in shell $s$, each pair counted once. The shell-averaged correlation is $\bar\Pi_s=2P_s/(Nz_s)$.

Exchange a plus site $i$ with a minus site $j$, and let $h_i,h_j$ be the sums of their neighbours in the shell. Reversing each spin separately would give $-2h_i+2h_j$. If $i$ and $j$ are themselves neighbours ($A_{ij}=1$, otherwise 0), their product $-1$ is unchanged by the double reversal, but the separate terms have counted a change of $+2$ twice. Subtracting 4 gives
\begin{equation}
\Delta P_s=4\left[\frac{h_j-h_i}{2}-A_{ij}\right].
\end{equation}
Each $h$ is a sum of an even number of signs, so the bracket is an integer.

The algorithm is as follows.
\begin{enumerate}
\item Draw a random cell of fixed composition and compute $C=\sum_s|P_s|/4$.
\item Propose a plus--minus exchange. Accept it if $C$ does not rise, otherwise with probability $e^{-\Delta C/\Theta}$.
\item Lower the dimensionless temperature as $\Theta=\max(1,\,30\times0.99^t)$, where $t$ numbers the trials. Stop when $C=0$.
\end{enumerate}
With at most 12\,000 trials per cell, 792 of 800 cells with $N=256$ and 790 of 800 with $N=864$ reached zero in all four shells.

Zero is a choice of target. At fixed composition $\sum_{i\ne j}s_is_j=0-N$, and there are $N(N-1)$ ordered pairs, so random cells of that kind have mean $\Pi(r\neq0)=-1/(N-1)$. Zero is the value for independent sites.

\section{What matching fixes}

Expanding the square in $S(k)$ and grouping pairs by separation gives
\begin{equation}
S(k)=\sum_r\Pi(r)e^{ik\cdot r}.
\label{wk}
\end{equation}
At $k=0$ the left side is $(\sum_is_i)^2/N=0$. With $\Pi(0)=1$ and the near shells at zero,
\begin{equation}
\sum_{r\ \mathrm{far}}\Pi(r)=-1 .
\end{equation}
A cell with equal numbers of both species therefore cannot have zero correlation at all nonzero distances. The vanishing of $S(0)$ comes from the composition, not from annealing. In the binomial ensemble the fraction $x$ of one species fluctuates with variance $1/(4N)$, which is what $S(0)=1$ expresses.

Now consider a site and its 12 nearest neighbours, a cluster $\mathcal C$ of 13 sites. In units of $a/2$ the neighbour vectors are of type $(1,1,0)$, and the nonzero differences between members of $\mathcal C$ have squared lengths 2, 4, 6 or 8. These are the four matched shells. Because the cluster has cubic symmetry, every vector of a shell occurs equally often, say $m_s$ times in total for shell $s$, so shell averages suffice. With $c_i=\sum_{u\in\mathcal C}s_{i+u}$,
\begin{equation}
\frac1N\sum_ic_i^2=\sum_{u,v\in\mathcal C}\Pi(v-u)
=13+\sum_sm_s\bar\Pi_s=13 .
\end{equation}
Every annealed cell has this value. Binomial cells have it on average: the sampled mean and cell-to-cell standard deviation are $13.04\pm2.29$ for $N=256$ and $12.97\pm1.23$ for $N=864$.

In Fourier space put $W(k)=|\sum_{u\in\mathcal C}e^{ik\cdot u}|^2$. The same mean square is $N^{-1}\sum_kW(k)S(k)=13$. Also $\sum_kW=13N$, since the 13 terms with $u=v$ survive the sum, and $W(0)=169$. As $S(0)=0$,
\begin{equation}
\frac{\sum_{k\ne0}WS}{\sum_{k\ne0}W}
=\frac{13N}{13N-169}=\frac{1}{1-13/N}.
\end{equation}
This is 1.0535 for $N=256$ and 1.0153 for $N=864$. The nonzero wave vectors make up for the missing weight at $k=0$, and the excess disappears for large $N$.

\section{What matching leaves free}

Let $A$ be the mean of $S$ over the six smallest nonzero wave vectors, $(2\pi/L)(\pm1,0,0)$ and their permutations. Its scatter between cells follows from the covariances of $S$.

For independent sites, $\Pi(r)$ and $\Pi(r')$ with $r,r'\ne0$ are uncorrelated unless $r'=\pm r$, when their covariance is $1/N$. (If $r$ and $-r$ coincide by periodicity, both cases apply and the covariance is $2/N$.) Inserting this in Eq.~(\ref{wk}),
\begin{align}
\mathrm{Cov}(S_k,S_{k'})
&=\frac1N\sum_{r\ne0}\left[e^{i(k+k')\cdot r}+e^{i(k-k')\cdot r}\right]\nonumber\\
&=\delta_{k,-k'}+\delta_{k,k'}-\frac2N .
\label{cov}
\end{align}
The first two terms alone would leave different $\pm k$ pairs uncorrelated. The last reflects the fixed sum $\sum_kS(k)=N$. Without it, $A=\frac16\sum_kb_kS_k$, with $b_k=1$ on the six wave vectors and 0 elsewhere, has variance $2\times6/36=1/3$.

Matching imposes further linear conditions. Let $f_0=1$ and $f_s(k)=\sum_{r\in s}e^{ik\cdot r}$. By Eq.~(\ref{wk}),
\begin{equation}
\frac1N\sum_kf_s(k)S(k)=z_s\bar\Pi_s=0,\qquad
\frac1N\sum_kf_0S(k)=1 .
\end{equation}
Use the inner product $\langle f,g\rangle=\sum_{k\neq0}fg$, leaving out $k=0$ because $S(0)=0$. Split $b=b_\parallel+b_\perp$, with $b_\parallel$ in the span of $f_0,\ldots,f_4$. The conditions fix $\sum b_\parallel S$. The remainder $\sum b_\perp S$ is uncorrelated with them and has variance $2\langle b_\perp,b_\perp\rangle$. Hence
\begin{equation}
\mathrm{Var}\,A\simeq\frac13(1-R^2),\qquad
R^2=\frac{\langle b_\parallel,b_\parallel\rangle}{\langle b,b\rangle}
=\frac{u^TG^{-1}u}{6},
\label{var}
\end{equation}
where $u_s=\langle f_s,b\rangle$ and $G_{st}=\langle f_s,f_t\rangle$. This is a leading-order result: uncorrelated quantities need not be independent, and fixing the composition alters the covariances slightly.

For a large cell, $f_s\simeq z_s$ at the six small wave vectors, so $u_s\simeq6z_s$ (with $z_0=1$). Orthogonality of the plane waves gives $G_{st}=Nz_s\delta_{st}-z_sz_t$, whose second term is the omitted $k=0$ contribution and is negligible here. Then
\begin{equation}
R^2\simeq\frac{1}{6}\sum_s\frac{(6z_s)^2}{Nz_s}
=\frac{6\times55}{N}=\frac{330}{N}.
\end{equation}
For $n=24$, $N=55\,296$ and the estimate is 0.0060; the full projection gives 0.0058. With a fixed number of matched shells, annealing loses its hold on the longest waves as the cell grows.

Small cells are constrained more strongly:
\begin{center}
\begin{tabular}{lcc}
 & $N=256$ & $N=864$\\
$R^2$ & 0.529 & 0.250\\
Var $A$, predicted & 0.157 & 0.250\\
Var $A$, annealed cells & 0.165 & 0.249\\
Var $A$, binomial cells & 0.322 & 0.326\\
Mean $A$, annealed cells & $1.094\pm0.014$ & $1.036\pm0.018$
\end{tabular}
\end{center}
The errors on the mean are standard errors. As a separate test of the projection, $A$ was regressed on the four shell sums in unannealed random cells of fixed composition. The residual variances, 0.152 and 0.246, agree with the prediction to 3\% and 2\%.

The mean lies close to the binomial value. The excess for $N=256$ is statistically clear and has the same sign as the window excess, but its size has not been derived here. The scatter is the larger matter: among the annealed cells with $N=864$, $A$ runs from 0.04 to 3.14. An ensemble of SQS cells thus nearly reproduces the mean of the lowest nonzero components, while one SQS does not determine them.

\section{From spectrum to scattering rate}

Consider an electron with a parabolic band of effective mass $m$. Give the two species site potentials $\pm\Delta U/2$ acting in a volume $\Omega=a^3/4$, short-ranged on the scale of the electron wavelength. For plane waves in volume $V=N\Omega$ and $q=k'-k$,
\begin{equation}
|\langle k'|U|k\rangle|^2
=\left(\frac{\Delta U\,\Omega}{2V}\right)^2NS(q)
=\frac{\Delta U^2\,\Omega}{4V}S(q).
\end{equation}
The golden rule, with weight $1-\cos\theta$ for momentum loss, gives in Born approximation
\begin{equation}
\frac1{\tau}=\frac{2\pi}{\hbar}\frac{\Delta U^2}{4}\,\Omega\,g(E)
\big\langle S(q)(1-\cos\theta)\big\rangle,\quad
g=\frac{(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3}.
\end{equation}
Here $g$ is the density of states per spin, since the potential conserves spin, and the brackets average over final directions. For $S=1$ they equal 1.

Take round, rough values in the regime of a lightly doped InGaAs channel: $a=0.59$ nm, $m=0.045\,m_e$, $\Delta U=0.5$ eV, $T=300$ K. Then $\Omega=0.0513$ nm$^3$. At the mean thermal energy $E=1.5k_BT=0.0388$ eV, $g=0.00640$ eV$^{-1}$nm$^{-3}$ and
\[
\frac1\tau=(9.55\times10^{15})(0.0625)(0.0513)(0.00640)
=1.96\times10^{11}\ \mathrm{s^{-1}} .
\]
An explicit sum over plane waves in a large box gives $1.95\times10^{11}$ s$^{-1}$.

In a weak field the mobility weights $\tau$ by the squared velocity ($\propto E$), the density of states ($\propto\sqrt E$) and the Boltzmann factor. With $x=E/k_BT$ this weight is $x^{3/2}e^{-x}$. Because $\tau\propto E^{-1/2}$, the average is
\begin{equation}
\langle\tau\rangle=\tau(k_BT)\frac{\int_0^\infty x\,e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}
=\frac{\tau(k_BT)}{\Gamma(5/2)} .
\end{equation}
The rate at $k_BT$ is $1.96\times10^{11}/\sqrt{1.5}=1.60\times10^{11}$ s$^{-1}$, so $\langle\tau\rangle=4.7$ ps. The alloy-limited mobility $e\langle\tau\rangle/m$ is $1.8\times10^5$ cm$^2$/Vs.

\section{How large the cell must be}

Elastic scattering reaches $q\le Q=2k$, here 0.428 nm$^{-1}$. The $N=864$ cell has $L=3.54$ nm, and its smallest nonzero wave vector is $2\pi/L=1.78$ nm$^{-1}$. Thermal electrons therefore find no component into which they can scatter. An unannealed binomial cell of this size fails too: its $q=0$ component shifts the band edge uniformly and turns no electron. In the parabolic model, backscattering by the first component begins at 0.67 eV, or $26k_BT$. The parabolic band is poor at that energy, so this figure indicates only how far away the threshold lies. The threshold scales as $1/m$, so the zero rate belongs to light single-valley bands. For an isotropic mass of $0.5\,m_e$ it is about $2.3k_BT$, which a fifth of thermal carriers exceed. In a many-valley band such as that of silicon, a cell wave vector can nearly join two valleys and scatter carriers well below $k_BT$.

In a larger cell, average the rate over incident directions. From $q^2=2k^2(1-\cos\theta)$, the weight $(1-\cos\theta)\,d(\cos\theta)$ is proportional to $q^3dq$. The number of wave vectors grows as $q^2dq$, so each carries weight $q$, and the estimate of the binomial value 1 is $\sum qS/\sum q$. Neglecting the $-2/N$ in Eq.~(\ref{cov}), its relative standard deviation is
\begin{equation}
\epsilon=\frac{\sqrt{2\sum q^2}}{\sum q}.
\end{equation}
With $Vq^2dq/(2\pi^2)$ wave vectors in $dq$, the sums are $\sum q^2=VQ^5/(10\pi^2)$ and $\sum q=VQ^4/(8\pi^2)$, so
\begin{equation}
\epsilon^2=\frac{2VQ^5}{10\pi^2}\,\frac{64\pi^4}{V^2Q^8}
=\frac{12.8\,\pi^2}{VQ^3}.
\end{equation}
At $E=1.5k_BT$, $\epsilon=0.10$ requires $L=54$ nm and about 3.1 million sites. The discrete sum over the 202 wave vectors in that window gives 0.103. This is the scatter of the rate at one energy, not of the mobility. Slower electrons meet fewer wave vectors, and those with $2k<2\pi/L$, here below $0.11k_BT$, meet none. Their $\tau$ is then infinite, and the mobility average fails. Dividing by $\sum q$ also leaves out the error made when a discrete set of final states replaces the continuum. This error is as large as the scatter: with $S=1$ the 54 nm cell gives 0.94 of the continuum rate at $1.5k_BT$, and between 0.88 and 1.19 of it for energies from $1.4$ to $1.6k_BT$, as whole stars of wave vectors enter the window.

The scatter formula was tested on binomial cells with $N=864$, using 56 wave vectors: measured 0.183, formula 0.194. The neglected sum rule lowers the variance by at most about $56/864=6\%$, hence the scatter by 3\%. The remaining difference of about 3\% is roughly twice the sampling error of the 3000 cells used.

Annealing the 54 nm cell would not help. By the large-cell argument above, four matched shells pin at most about $55\times202/(3.1\times10^6)=0.4\%$ of the variance of the rate. If the real alloy has no short- or long-range order, it is simpler to set $S=1$ analytically and to use small SQS cells for local quantities.

\section{The model beside a real channel}

The mobility above is a limit from one mechanism, not a prediction for a device. Real InGaAs at room temperature has a mobility of very roughly $10^4$ cm$^2$/Vs. The main omission is polar optical phonons. The Fröhlich coupling with rough inputs (phonon energy 0.033 eV, permittivities 11.6 and 13.9) gives a total scattering rate of $5.3\times10^{12}$ s$^{-1}$ at $1.5k_BT$, 27 times the alloy rate. Polar scattering favours small angles, and this energy lies just above the emission threshold. Weighted by momentum loss, the ratio is 18 at $1.5k_BT$ and 4 at $k_BT$. The linearized Boltzmann equation with this coupling alone gives a mobility of about $1.6\times10^4$ cm$^2$/Vs. Nonparabolicity, with the two-band estimate $\alpha=(1-m/m_e)^2/E_g$ and a gap $E_g=0.8$ eV, gives $\alpha E=0.044$ in $E(1+\alpha E)=\hbar^2k^2/2m$. This raises the density of states by the factor $\sqrt{1+\alpha E}\,(1+2\alpha E)=1.11$, and the alloy rate with it if the changed wavefunctions are ignored. Alloy broadening is 0.5\% of $k_BT$. At the assumed $10^{16}$ cm$^{-3}$ the density is 4\% of the effective density of states, so Maxwell statistics hold. Heavily populated channels break this assumption: at $10^{18}$ cm$^{-3}$ in bulk, $k_F=(3\pi^2n_e)^{1/3}=0.31$ nm$^{-1}$, with $n_e$ the electron density, and the edge needed for 10\% scatter falls to about 38 nm. Confinement, lattice relaxation and the atomic shape of the potential are also left out, and their effects are not estimated here. The numerical output follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
matched shells, neighbours: [12, 6, 24, 12]
cell n=4: N = 256 sites, exact SQS = 792 of 800
  binomial mean S(0) = 1.003, SQS S(0) = 0.000
  sum of far correlations in SQS = -1.0000
  13-site squared sum: SQS 13.000, binomial 13.04 +- 2.29
  window mean of S over k!=0 in SQS = 1.0535
  smallest-k star mean: binomial 1.006, SQS 1.094 +- 0.014 (std. error)
  its variance: binomial 0.322, SQS 0.165, predicted SQS 0.157
  regression residual variance, random = 0.152
  SQS star mean: first 1.53, min 0.15, max 2.47
cell n=6: N = 864 sites, exact SQS = 790 of 800
  binomial mean S(0) = 0.985, SQS S(0) = 0.000
  sum of far correlations in SQS = -1.0000
  13-site squared sum: SQS 13.000, binomial 12.97 +- 1.23
  window mean of S over k!=0 in SQS = 1.0153
  smallest-k star mean: binomial 0.996, SQS 1.036 +- 0.018 (std. error)
  its variance: binomial 0.326, SQS 0.249, predicted SQS 0.250
  regression residual variance, random = 0.246
  SQS star mean: first 0.63, min 0.04, max 3.14
scatter of 56-type mode average: 0.183, formula 0.194, modes 56
pinned fraction R^2, n=4: 0.5291
pinned fraction R^2, n=6: 0.2500
pinned fraction R^2, n=8: 0.1261
pinned fraction R^2, n=16: 0.0189
pinned fraction R^2, n=24: 0.0058
inputs: a = 0.59 nm, mass = 0.045 m_e, dU = 0.5 eV, T = 300.0 K
kT = 0.02585 eV, electron energy 1.5 kT = 0.03878 eV
alloy rate at 1.5 kT = 1.961e+11 1/s (state sum 1.948e+11)
alloy-limited mobility = 1.836e+05 cm2/Vs
thermal window 2k = 0.4280 1/nm
n=6 cell: edge = 3.54 nm, smallest k = 1.775 1/nm
parabolic threshold energy = 0.667 eV = 25.8 kT
edge for 10 % scatter = 54.4 nm, sites = 3.14e+06
  modes in window = 202, scatter by mode sum = 0.103
polar inputs: 0.033 eV, eps 11.6 and 13.9; gap 0.8 eV
polar phonon rate = 5.276e+12 1/s, ratio to alloy = 26.9
nonparabolicity parameter times energy = 0.044
alloy broadening / kT = 0.0050
density 1e+16 cm-3, Nc = 2.40e+17 cm-3, ratio = 0.042
\end{verbatim}
